**Numerical test of the resistive antireflection film on silicon**

The program tests the result that a thin film of sheet resistance \(R_s=Z_0/(n-1)\) cancels reflection of a wave reaching the silicon-air face from inside, where \(n\) is the silicon index and \(Z_0\) the impedance of free space. A time-domain solution of Maxwell's equations sends a pulse onto bare, matched and mismatched faces. The program asserts that the echo, transmitted field, transmitted energy and Joule heat agree with the sheet formulas, and that the matched film reflects more than the bare face when the wave comes from air. A separate integration of the fields through a film of finite thickness, combined with a numerical minimization, finds a best resistance of 155.67 ohms per square, equal to the formula's value to the digits printed. The same integration is used to assert the formulas for finite thickness (without the bound-electron term), current relaxation, resistance error and oblique incidence. The output shows a matched echo of about \(5.5\times10^{-5}\) of the incident amplitude in the pulse calculation, against 0.547 for the bare face, with 29% of the power transmitted and 71% absorbed. The wafer, surface-charge, temperature and heating figures are estimates from the stated rough inputs.

## Numerical check

```python
"""
Result under test: a thin conducting film of sheet resistance Rs = Z0/(n-1)
on a silicon-air face cancels reflection of a wave arriving from the silicon.
n  : refractive index of silicon      Z0 : impedance of free space
y  : Z0/Rs, normalized sheet conductance
r,t: reflected and transmitted tangential electric field / incident field
R,T,A: reflected, transmitted and absorbed fractions of power
Time factor exp(-i omega t).  Magnetic fields are multiplied by Z0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

Z0 = const.mu_0 * const.c
n = 3.42
Rs_match = Z0 / (n - 1)
y_match = Z0 / Rs_match


def sheet_r(q_in, q_out, y):
    """Reflection by an ideal sheet between normalized admittances."""
    return (q_in - q_out - y) / (q_in + q_out + y)


def pulse_run(n_in, n_out, y):
    """Time-domain Maxwell solution; lengths and c*time in micrometres.
    Returns echo, transmitted peak, transmitted energy and Joule heat,
    each relative to the incident pulse."""
    dx, dt, cells, face = 1.0, 0.5, 5000, 3200
    width = 160.0 / n_in
    start = face - 6 * width
    z = np.arange(cells) * dx
    eps = np.where(z < face, n_in**2, n_out**2).astype(float)
    eps[face] = (n_in**2 + n_out**2) / 2
    loss = np.zeros(cells)
    loss[face] = y / dx
    E = np.exp(-((z - start) / width)**2)
    z_half = z[:-1] + dx / 2
    H = n_in * np.exp(-((z_half - start + dt / (2 * n_in)) / width)**2)
    incident = np.sum(eps * E**2) * dx
    den = eps / dt + loss / 2
    keep = ((eps / dt - loss / 2) / den)[1:-1]
    gain = (1 / (dx * den))[1:-1]
    joule = 0.0
    for _ in range(int(round(12 * width * n_in / dt))):
        H -= dt / dx * (E[1:] - E[:-1])
        old = E[face]
        E[1:-1] = keep * E[1:-1] - gain * (H[1:] - H[:-1])
        joule += y * ((old + E[face]) / 2)**2 * dt
    near = E[np.abs(z - start) < 2 * width]
    echo = near[np.argmax(np.abs(near))]
    beyond = z > face
    energy = np.sum(eps[beyond] * E[beyond]**2) * dx
    return echo, E[beyond].max(), energy / incident, joule / incident


def film_r(freq, d, Rs, tau=0.0, theta=0.0, pol="s", eps_b=1.0):
    """Reflection from silicon by integrating the fields through a film."""
    omega = 2 * np.pi * freq
    k0 = omega / const.c
    sigma = 1 / (Rs * d) / (1 - 1j * omega * tau)
    eps_c = eps_b + 1j * Z0 * sigma / k0
    s = n * np.sin(theta)
    cos_out = np.sqrt(1 - s**2)
    if pol == "s":
        q_in, q_out = n * np.cos(theta), cos_out
        e_coef, h_coef = 1.0, eps_c - s**2
    else:
        q_in, q_out = n / np.cos(theta), 1 / cos_out
        e_coef, h_coef = 1 - s**2 / eps_c, eps_c

    def slope(u, f):
        return 1j * k0 * d * np.array([e_coef * f[1], h_coef * f[0]])

    sol = solve_ivp(slope, (1.0, 0.0), np.array([1.0, q_out], complex),
                    method="DOP853", rtol=1e-11, atol=1e-13)
    Y = sol.y[1, -1] / sol.y[0, -1]
    return (q_in - Y) / (q_in + Y)


# Pulse tests from the silicon side: bare, matched, and two wrong films
runs = {}
for y in (0.0, y_match, y_match / 2, 2 * y_match):
    got = pulse_run(n, 1.0, y)
    runs[y] = got
    t = 2 * n / (n + 1 + y)
    assert abs(got[0] - sheet_r(n, 1, y)) < 2e-3
    assert abs(got[1] - t) < 3e-3
    assert abs(got[2] - t**2 / n) < 3e-3
    assert abs(got[3] - y * t**2 / n) < 3e-3
bare, matched = runs[0.0], runs[y_match]
assert abs(matched[2] - 1 / n) < 3e-3
assert abs(matched[3] - (1 - 1 / n)) < 3e-3

# The same film met from air reflects more than the bare face
from_air = pulse_run(1.0, n, y_match)
air_bare = pulse_run(1.0, n, 0.0)
assert abs(from_air[0] + (n - 1) / n) < 3e-3
assert abs(from_air[2] - 1 / n) < 3e-3
assert abs(from_air[3] - (n - 1) / n**2) < 3e-3
assert abs(from_air[0]) > abs(air_bare[0]) + 0.1

# Best sheet resistance found by minimization, without the matching formula
f0 = 1e12
thin = 1e-12
best = minimize_scalar(lambda R: abs(film_r(f0, thin, R))**2,
                       bounds=(50, 500), method="bounded",
                       options={"xatol": 1e-4})
assert abs(best.x - Rs_match) < 0.05

# Worked example: model alloy film
rho = 150e-8            # ohm m
tau = 1e-15             # s
omega = 2 * np.pi * f0
k0 = omega / const.c
d = rho / Rs_match
skin = np.sqrt(2 * rho / (omega * const.mu_0))
assert d < skin / 20

r_thick = film_r(f0, d, Rs_match)
r_thick_formula = -1j * k0 * d * (n - 1) * (n + 2) / (6 * n)
assert abs(r_thick - r_thick_formula) < 0.01 * abs(r_thick)
r_relax = film_r(f0, thin, Rs_match, tau)
r_relax_formula = -1j * omega * tau * (n - 1) / (2 * n)
assert abs(r_relax - r_relax_formula) < 0.02 * abs(r_relax)
r_bound = film_r(f0, d, Rs_match, eps_b=10.0) - r_thick

band = [0.1e12, 1e12, 3e12]
r_band = [abs(film_r(f, d, Rs_match, tau)) for f in band]
assert max(r_band) < 0.02

delta = 0.10
r_error = delta * (n - 1) / (2 * n + delta * (n + 1))
assert abs(film_r(f0, thin, Rs_match * (1 + delta)) - r_error) < 1e-5

theta = np.radians(5.0)
cos_out = np.sqrt(1 - (n * np.sin(theta))**2)
r_s = sheet_r(n * np.cos(theta), cos_out, y_match)
r_p = sheet_r(n / np.cos(theta), 1 / cos_out, y_match)
assert abs(film_r(f0, thin, Rs_match, theta=theta) - r_s) < 1e-5
assert abs(film_r(f0, thin, Rs_match, theta=theta, pol="p") - r_p) < 1e-5

# Conduction in the wafer: the dc value bounds the change of permittivity
rho_wafer = 0.10        # ohm m
d_eps = 1 / (rho_wafer * omega * const.epsilon_0)
n_lossy = np.sqrt(n**2 + 1j * d_eps)
r_wafer = abs(sheet_r(n_lossy, 1, y_match))
# Surface charge layer in silicon, acting as an added sheet conductance
N_surface, mobility = 1e15, 0.1     # m^-2, m^2/(V s)
y_surface = Z0 * const.e * N_surface * mobility
r_surface = abs(sheet_r(n, 1, y_match + y_surface))
# Resistance drift with temperature
tcr, span = 1e-4, 100.0             # 1/K, K
r_drift = abs(sheet_r(n, 1, y_match / (1 + tcr * span)))
# Heating by one strong pulse, all heat kept in the film
field, duration, heat_cap = 1e5, 1e-12, 3e6   # V/m, s, J/(m^3 K)
rise = field**2 / Rs_match * duration / (heat_cap * d)
v_fermi = 1e6           # m/s
path = v_fermi * tau

parallel = 1 / (1 / Z0 + 1 / Rs_match)
assert abs(parallel - Z0 / n) < 1e-9

print(f"Silicon index n: {n:.2f}")
print(f"Free-space impedance Z0: {Z0:.2f} ohm")
print(f"Matching Rs, formula: {Rs_match:.2f} ohm/sq")
print(f"Best Rs, minimization: {best.x:.2f} ohm/sq")
print(f"Silicon impedance Z0/n: {Z0/n:.2f} ohm")
print(f"Rs parallel to Z0: {parallel:.2f} ohm")
print(f"Bare face r, formula: {sheet_r(n, 1, 0):.4f}")
print(f"Bare face r, pulse: {bare[0]:.4f}")
print(f"Bare face R, formula: {sheet_r(n, 1, 0)**2:.4f}")
print(f"Bare face T, formula: {4*n/(n+1)**2:.4f}")
print(f"Bare face t, formula: {2*n/(n+1):.4f}")
print(f"Matched echo, pulse: {matched[0]:.1e}")
print(f"Matched t, pulse: {matched[1]:.4f}")
print(f"Matched T, formula: {1/n:.4f}")
print(f"Matched T, pulse: {matched[2]:.4f}")
print(f"Matched A, formula: {1-1/n:.4f}")
print(f"Matched A, pulse Joule heat: {matched[3]:.4f}")
print(f"r for doubled Rs, formula: {sheet_r(n, 1, y_match/2):.4f}")
print(f"r for doubled Rs, pulse: {runs[y_match/2][0]:.4f}")
print(f"r for halved Rs, formula: {sheet_r(n, 1, 2*y_match):.4f}")
print(f"r for halved Rs, pulse: {runs[2*y_match][0]:.4f}")
print(f"From air, film r, formula: {-(n-1)/n:.4f}")
print(f"From air, film r, pulse: {from_air[0]:.4f}")
print(f"From air, film R, formula: {((n-1)/n)**2:.4f}")
print(f"From air, film A, formula: {(n-1)/n**2:.4f}")
print(f"From air, film A, pulse: {from_air[3]:.4f}")
print(f"Film resistivity: {rho*1e8:.0f} uohm cm")
print(f"Relaxation time: {tau*1e15:.1f} fs")
print(f"Frequency: {f0/1e12:.1f} THz")
print(f"Film thickness: {d*1e9:.2f} nm")
print(f"Skin depth: {skin*1e9:.0f} nm")
print(f"omega*tau: {omega*tau:.5f}")
print(f"|r| thickness, integrated: {abs(r_thick):.2e}")
print(f"|r| thickness, formula: {abs(r_thick_formula):.2e}")
print(f"|r| relaxation, integrated: {abs(r_relax):.2e}")
print(f"|r| relaxation, formula: {abs(r_relax_formula):.2e}")
print(f"|r| shift, background eps 1 to 10: {abs(r_bound):.2e}")
for f, value in zip(band, r_band):
    print(f"|r| real film at {f/1e12:.1f} THz: {value:.2e}")
print(f"r for Rs {delta*100:.0f} percent high: {r_error:.4f}")
print(f"r at {np.degrees(theta):.0f} deg inside, s: {r_s:.4f}")
print(f"r at {np.degrees(theta):.0f} deg inside, p: {r_p:.4f}")
print(f"Critical angle: {np.degrees(np.arcsin(1/n)):.2f} deg")
print(f"|r| from {rho_wafer*100:.0f} ohm cm wafer: {r_wafer:.2e}")
print(f"Surface carriers: {N_surface/1e4:.0e} cm^-2")
print(f"Surface mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"|r| from surface layer: {r_surface:.2e}")
print(f"Resistance coefficient: {tcr:.0e} 1/K")
print(f"|r| from {span:.0f} K drift: {r_drift:.2e}")
print(f"Pulse field: {field/1e5:.1f} kV/cm")
print(f"Pulse duration: {duration*1e12:.1f} ps")
print(f"Film heat capacity: {heat_cap/1e6:.1f} J/(cm3 K)")
print(f"Film temperature rise: {rise:.1e} K")
print(f"Fermi speed, rough: {v_fermi:.0e} m/s")
print(f"Electron mean free path: {path*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Silicon index n: 3.42
Free-space impedance Z0: 376.73 ohm
Matching Rs, formula: 155.67 ohm/sq
Best Rs, minimization: 155.67 ohm/sq
Silicon impedance Z0/n: 110.16 ohm
Rs parallel to Z0: 110.16 ohm
Bare face r, formula: 0.5475
Bare face r, pulse: 0.5474
Bare face R, formula: 0.2998
Bare face T, formula: 0.7002
Bare face t, formula: 1.5475
Matched echo, pulse: -5.5e-05
Matched t, pulse: 0.9999
Matched T, formula: 0.2924
Matched T, pulse: 0.2924
Matched A, formula: 0.7076
Matched A, pulse Joule heat: 0.7076
r for doubled Rs, formula: 0.2149
r for doubled Rs, pulse: 0.2149
r for halved Rs, formula: -0.2613
r for halved Rs, pulse: -0.2614
From air, film r, formula: -0.7076
From air, film r, pulse: -0.7076
From air, film R, formula: 0.5007
From air, film A, formula: 0.2069
From air, film A, pulse: 0.2069
Film resistivity: 150 uohm cm
Relaxation time: 1.0 fs
Frequency: 1.0 THz
Film thickness: 9.64 nm
Skin depth: 616 nm
omega*tau: 0.00628
|r| thickness, integrated: 1.29e-04
|r| thickness, formula: 1.29e-04
|r| relaxation, integrated: 2.22e-03
|r| relaxation, formula: 2.22e-03
|r| shift, background eps 1 to 10: 2.66e-04
|r| real film at 0.1 THz: 2.35e-04
|r| real film at 1.0 THz: 2.35e-03
|r| real film at 3.0 THz: 7.06e-03
r for Rs 10 percent high: 0.0332
r at 5 deg inside, s: 0.0048
r at 5 deg inside, p: -0.0050
Critical angle: 17.00 deg
|r| from 10 ohm cm wafer: 3.84e-03
Surface carriers: 1e+11 cm^-2
Surface mobility: 1000 cm2/Vs
|r| from surface layer: 8.82e-04
Resistance coefficient: 1e-04 1/K
|r| from 100 K drift: 3.52e-03
Pulse field: 1.0 kV/cm
Pulse duration: 1.0 ps
Film heat capacity: 3.0 J/(cm3 K)
Film temperature rise: 2.2e-03 K
Fermi speed, rough: 1e+06 m/s
Electron mean free path: 1.0 nm
ALL CHECKS PASSED
```
